# LO to TO Raman ratio of zincblende crystals and the Faust-Henry coefficient

## Definitions and conventions

The derivation uses Gaussian atomic units ($\hbar=e=m_e=1$); the example uses THz, nm and K. In a cell of volume $\Omega$, $\mathbf u$ is the displacement of the cation relative to the anion, $\mu$ the reduced mass, $Z$ the Born charge of the cation and $\mathbf E$ the macroscopic electric field at phonon frequency. The clamped-ion susceptibility is $\chi$, and $\epsilon_\infty=1+4\pi\chi$.

The electrons follow the ions adiabatically. To the order needed here, the electric enthalpy per cell is

$$F=\tfrac12Ku^2-Z\,\mathbf u\cdot\mathbf E-\tfrac12\Omega\chi E^2-\Omega\left[a(u_xE_yE_z+u_yE_zE_x+u_zE_xE_y)+bE_xE_yE_z\right].$$

Cubic symmetry makes the second-order coefficients scalars. The twofold axes and the threefold axes of zincblende leave one coefficient for each of the two cubic terms shown. Terms of type $uuE$ and $uuu$ also exist, but two field derivatives remove them, so they do not change $\chi$. Density functional perturbation theory supplies the static values of these coefficients as second and third derivatives of the energy.

Polarization and susceptibility follow from $P_j=-\Omega^{-1}\partial F/\partial E_j$ and $\chi_{jk}=\partial P_j/\partial E_k$ at fixed $\mathbf u$. Differentiating the cubic terms with respect to $E_x$ and $E_y$ gives

$$\delta\chi_{xy}=a\,u_z+b\,E_z,\qquad a=\left(\frac{\partial\chi_{xy}}{\partial u_z}\right)_E,\quad b=\left(\frac{\partial\chi_{xy}}{\partial E_z}\right)_u .$$

With the convention $P_j=\chi^{(2)}_{jkl}E_kE_l$, the term $P_x=bE_yE_z$ collects two equal products, so $b=2\chi^{(2)}_{xyz}$ in the static limit. For Raman scattering $a$ and $b$ are derivatives of the susceptibility at the laser frequency. I take that frequency below the gap and away from resonance, so that both are real.

The Faust-Henry coefficient is

$$C=\frac{aZ}{Kb}.$$

It is dimensionless. Defining $\mathbf u$ as anion minus cation reverses both $a$ and $Z$ and leaves $C$ unchanged. Reversing all crystal axes reverses both $a$ and $b$, with the same outcome.

## Simple case: a displacement along one cube axis

Let the ions move along $z$, and let the incident and scattered light be polarized along $x$ and $y$. The light sees $\delta\chi_{xy}=au_z+bE_z$. The force $-\partial F/\partial u_z$, to first order, gives

$$\mu\ddot u=-Ku+ZE .$$

For oscillation at frequency $\omega$, with $K=\mu\omega_T^2$,

$$\mu(\omega_T^2-\omega^2)u=ZE. \tag{1}$$

**Transverse mode.** If the wavevector is perpendicular to $z$ and much larger than $\omega/c$, the macroscopic field is negligible; this is quantified below. Then $\omega=\omega_T$ and

$$\delta\chi_T=a\,u.$$

**Longitudinal mode.** If the wavevector is along $z$, the absence of free charge requires $D=E+4\pi P=0$. With $P=Zu/\Omega+\chi E$,

$$E(1+4\pi\chi)=-\frac{4\pi Zu}{\Omega}\quad\Rightarrow\quad E=-\frac{4\pi Z}{\Omega\epsilon_\infty}u. \tag{2}$$

Inserting this field in the equation of motion gives

$$\mu\ddot u=-\left(K+\frac{4\pi Z^2}{\Omega\epsilon_\infty}\right)u,\qquad \omega_L^2-\omega_T^2=\frac{4\pi Z^2}{\Omega\mu\epsilon_\infty}. \tag{3}$$

Equation (3) turns the field (2) into $E=-\mu(\omega_L^2-\omega_T^2)u/Z$, which is also equation (1) at $\omega=\omega_L$. Hence

$$\delta\chi_L=au+bE=au\left[1-\frac{b\,\mu(\omega_L^2-\omega_T^2)}{aZ}\right].$$

The definition of $C$ gives $b/(aZ)=1/(CK)=1/(C\mu\omega_T^2)$, and therefore

$$\delta\chi_L=au\,(1+x),\qquad x=-\frac{\omega_L^2-\omega_T^2}{C\,\omega_T^2}. \tag{4}$$

The 1 is the direct effect of the lattice displacement. The $x$ is the effect of the field that accompanies it, in units of the lattice effect.

**Limit of a nonpolar crystal.** Both the splitting and $C$ vanish as $Z\to0$, so (4) must be examined before taking the limit. From (2), $x=bE/(au)=-4\pi Zb/(\Omega\epsilon_\infty a)$, which tends to zero at fixed $a$ and $b$. The two modes then have equal frequency and equal scattering amplitude.

**Limit of no lattice term.** If $a\to0$, then $C\to0$ and $x$ diverges, but $aux=bE$ stays finite. The LO mode scatters through its field, while the TO mode is silent. The ratio diverges because its denominator vanishes.

## A microscopic test of the amplitude

The interference can be tested in a model where the electrons are an explicit coordinate $\mathbf x$ with charge $q$, and the ions have bare charge $Q$:

$$W=\tfrac12K_0u^2+\tfrac12kx^2+g\,\mathbf u\cdot\mathbf x+\alpha x_1x_2x_3+\beta(u_1x_2x_3+u_2x_3x_1+u_3x_1x_2)-\mathbf E\cdot(Q\mathbf u+q\mathbf x).$$

In atomic units I take $\Omega=300$, $K_0=0.24$, $k=0.27$, $g=-0.2$, $Q=8$, $q=-8$, $\alpha=0.05$ and $\beta=-0.005$. To first order the relaxed electrons sit at $\mathbf x=(q\mathbf E-g\mathbf u)/k$. Substitution gives

$$Z=Q-\frac{qg}{k}=2.074,\qquad K=K_0-\frac{g^2}{k}=0.0919 .$$

The susceptibility changes because the electronic stiffness acquires the off-diagonal element $\alpha x_3+\beta u_3$. Its derivatives with respect to $u_3$ and $E_3$ are $\beta-\alpha g/k$ and $\alpha q/k$. The common factor from inverting the stiffness cancels in their ratio:

$$\frac ab=\frac{\beta-\alpha g/k}{\alpha q/k}=\frac{0.03204}{-1.4815}=-0.02163,\qquad C=\frac ab\,\frac ZK=-0.488 .$$

In the numerical test, the electrons were relaxed in the full nonlinear model, the longitudinal field was found from $D=0$, and $\delta\chi$ was obtained by finite differences. The direct LO/TO amplitude ratio is 1.36760, and equation (4) gives 1.36760. With $\beta=-0.09$ the coefficient changes sign to $C=0.8073$; both routes then give 0.77764. The formula thus holds in this model for constructive and for destructive interference.

## What the sign of $C$ means

Let a static field act on a crystal at fixed strain, with the ions free to respond. Equation (1) at $\omega=0$ gives $u=ZE/K$, so

$$\frac{d\chi_{xy}}{dE_z}=a\frac ZK+b=b(1+C). \tag{5}$$

Thus $C$ is the ratio of ionic to electronic contributions to the electro-optic response at fixed strain. In the test model with $C=-0.4883$, the response with relaxed ions is 0.5117 of the response with clamped ions, as (5) requires.

The sign of the interference is reversed between this experiment and the LO phonon. A static applied field pushes $Z\mathbf u$ along $\mathbf E$. In the LO mode the field is produced by the displacement and opposes $Z\mathbf u$, by (2). If $C<0$, the two contributions therefore oppose each other in the static electro-optic response and add in LO scattering. If $C>0$, the roles are exchanged.

At $C=\omega_L^2/\omega_T^2-1$ the bracket $1+x$ is zero, and the LO line is extinguished. From the two-mode relations above, this value can be written as $\epsilon_0/\epsilon_\infty-1$: with $u=ZE/K$ one has $\epsilon_0=\epsilon_\infty+4\pi Z^2/(\Omega K)$, and (3) then gives $\epsilon_0/\epsilon_\infty=\omega_L^2/\omega_T^2$.

## From amplitudes to scattered power

The classical amplitude ratio at equal $u$ is not yet an intensity ratio, because the two modes have different quantum amplitudes. The depolarization field follows $u$ instantaneously, so it adds the potential energy $2\pi Z^2u^2/(\Omega\epsilon_\infty)$ without changing the mass or the commutator of $u$ with its momentum. The LO mode is thus an ordinary oscillator of mass $\mu$ and frequency $\omega_L$.

For any such oscillator, $\langle m+1|u|m\rangle=\sqrt{(m+1)/(2\mu\omega)}$. Stokes scattering creates one phonon. Averaging over thermal occupation probabilities $p_m$,

$$\sum_mp_m|\langle m+1|u|m\rangle|^2=\frac{1}{2\mu\omega}\sum_mp_m(m+1)=\frac{n(\omega)+1}{2\mu\omega},\qquad n(\omega)=\frac{1}{e^{\hbar\omega/k_BT}-1}.$$

In a crystal of many cells both modes acquire the same factor of one over the number of cells, which cancels.

The laser field drives a polarization $\delta\chi\,E_{\rm laser}$ at the scattered frequency $\omega_s=\omega_i-\omega$. An oscillating dipole $p$ has the retarded vector potential $\dot p(t-r/c)/(cr)$. In the far zone its curl brings another time derivative, so the magnetic field is proportional to $\ddot p$, and the power is proportional to $\omega_s^4|p|^2$. I take the refractive index, and also $a$ and $b$, to be equal at the two closely spaced scattered frequencies.

Combining these factors gives, for equal geometrical factors,

$$\boxed{R=\frac{I_L}{I_T}=\left(\frac{\omega_{sL}}{\omega_{sT}}\right)^4\frac{\omega_T}{\omega_L}\,\frac{n_L+1}{n_T+1}\left[1-\frac{\omega_L^2-\omega_T^2}{C\omega_T^2}\right]^2.} \tag{6}$$

Here $I$ is power integrated over the line. A photon counter divides each power by $\hbar\omega_s$, which replaces the exponent 4 by 3.

**Temperature limits at fixed frequencies and fixed $C$.** For $k_BT\ll\hbar\omega_T$, the occupation factor tends to 1 and the oscillator factor is $\omega_T/\omega_L$. For $k_BT\gg\hbar\omega_L$, $n+1\approx k_BT/\hbar\omega$, so the oscillator factor becomes $(\omega_T/\omega_L)^2$. This is classical equipartition: equal energies give $\langle u^2\rangle\propto1/\omega^2$.

## General direction and polarization

For an arbitrary direction the tensor is $\delta\chi_{jk}=\sum_l|\epsilon_{jkl}|(au_l+bE_l)$, where $|\epsilon_{jkl}|=1$ if all three indices differ and 0 otherwise. Let $\mathbf e$ and $\mathbf e'$ be the incident and scattered polarizations, and define

$$v_l=\sum_{jk}|\epsilon_{jkl}|e_je'_k .$$

A mode with unit displacement $\hat{\mathbf u}$ then has the geometrical factor $(\mathbf v\cdot\hat{\mathbf u})^2$. In backscattering from a face with normal $\mathbf n$, the phonon wavevector is along $\mathbf n$. The LO factor is $(\mathbf v\cdot\mathbf n)^2$. The two degenerate TO modes together give $|\mathbf v|^2-(\mathbf v\cdot\mathbf n)^2$.

- (001) face, $\mathbf e$ along $x$, $\mathbf e'$ along $y$: $\mathbf v=(0,0,1)$. The factors are LO 1, TO 0.
- (110) face, both polarizations along $[1\bar10]$: $\mathbf v=(0,0,-1)$, perpendicular to $\mathbf n$. The factors are LO 0, TO 1.
- (111) face, parallel polarizations: the components of $\mathbf e$ sum to zero. Hence $\sum_{i<j}e_ie_j=\frac12[(\sum_i e_i)^2-1]=-\frac12$, and $\mathbf v\cdot\mathbf n=\frac{2}{\sqrt3}(-\frac12)=-\frac1{\sqrt3}$. Squaring the same sum gives $\sum_{i<j}e_i^2e_j^2=\frac14$, since the cross terms are $2e_xe_ye_z\sum_ie_i=0$. Thus $|\mathbf v|^2=4\cdot\frac14=1$, and the factors are LO 1/3, TO 2/3 for any azimuth.
- (111) face, $\mathbf e$ along $[1\bar10]$, $\mathbf e'$ along $[11\bar2]$: $\mathbf v=(2,-2,0)/\sqrt{12}$. The factors are LO 0, TO 2/3.

The (111) face with parallel polarizations shows both lines in one spectrum, with measured ratio $R/2$. Comparing a (001) spectrum with a (110) spectrum gives $R$ itself, but requires equal illumination and collection.

## Evaluation for GaAs

I use rough typical inputs: $\nu_T=8.0$ THz (267 cm$^{-1}$), $\nu_L=8.7$ THz (290 cm$^{-1}$) and $C=-0.5$, at 300 K with a 1064 nm laser. The laser frequency is 281.76 THz. The field-to-lattice amplitude is

$$x=-\frac{(8.7/8.0)^2-1}{-0.5}=\frac{0.1827}{0.5}=0.365 .$$

The squared amplitude is $(1.3653)^2=1.864$. The occupations are $n_T=0.385$ and $n_L=0.331$. The factors in front of the bracket are

$$\frac{\omega_T}{\omega_L}=0.9195,\qquad\frac{n_L+1}{n_T+1}=0.9608,\qquad\left(\frac{281.76-8.7}{281.76-8.0}\right)^4=0.9898,$$

with product 0.8745. Expanding $(1+x)^2=1+2x+x^2$ separates the result:

$$R=\underbrace{0.874}_{\text{lattice}}+\underbrace{0.639}_{\text{interference}}+\underbrace{0.117}_{\text{field}}=1.63 .$$

The field alone contributes little, because its amplitude is squared. The interference is linear in that amplitude and supplies most of the enhancement. It lifts the LO line above the TO line at equal geometry, although the LO oscillator has the smaller quantum amplitude. On a (111) face with parallel polarizations the predicted ratio is 0.815, so there the TO line is stronger.

With the same inputs but $C=+0.5$, the interference is destructive and $R=0.352$. Changing $C$ from $-0.4$ to $-0.6$, with frequencies fixed, changes $R$ from 1.86 to 1.49. Changing $\nu_L$ from 8.6 to 8.8 THz, with $C=-0.5$ fixed, changes $R$ from 1.53 to 1.73. The small difference between two frequencies enters $x$, so rounding both frequencies to 0.1 THz by itself leaves $R$ uncertain by about 0.1.

## Reading $C$ from a measured ratio

Let $G=0.8745$ be the product in front of the bracket. Taking the square root of (6) gives two possibilities,

$$1-\frac{\omega_L^2/\omega_T^2-1}{C}=\pm\sqrt{R/G}\quad\Rightarrow\quad C=\frac{\omega_L^2/\omega_T^2-1}{1\mp\sqrt{R/G}} .$$

For the example, $\sqrt{R/G}=1.365$, and the solutions are $C=-0.500$ and $C=+0.077$. The second describes a field amplitude that opposes the lattice amplitude and exceeds it. Equation (5) separates them: the ratio of relaxed-ion to clamped-ion electro-optic response at fixed strain is 0.500 for the first and 1.077 for the second. That measurement must refer to the same optical frequency as the Raman measurement, because $a$ and $b$ depend on it.

## Where the assumptions fail

**Transverse field.** At finite wavevector $q$, the transverse wave equation is $c^2q^2E=\omega^2(\epsilon_\infty E+4\pi Zu/\Omega)$. Solving for $E$ and dividing by (2) at equal $u$,

$$\frac{E_T}{E_L}=-\frac{\epsilon_\infty\omega^2}{c^2q^2-\epsilon_\infty\omega^2}.$$

For backscattering with rough values $\epsilon_\infty=11$ and laser refractive index 3.5, this is $-1.8\times10^{-4}$. Multiplied by $x$, it changes the TO amplitude by less than one part in ten thousand.

Forward scattering is different. There $q\approx n_g\omega/c$, with $n_g$ the group index at the laser frequency. The wave equation and (1) give $\epsilon(\omega)=n_g^2$, where

$$\epsilon(\omega)=\epsilon_\infty\frac{\omega_L^2-\omega^2}{\omega_T^2-\omega^2}.$$

For a rough $n_g=4.0$ the solution in the exact forward direction is a polariton at 6.2 THz, well separated from the 8.0 THz TO line. This value is sensitive to the group index: $n_g=3.9$ gives about 5.8 THz. At a finite scattering angle $q$ is larger and the polariton moves back toward that line: it lies near 7.5 THz at 5° from the forward direction, measured outside the crystal, and near 7.8 THz at 10°. The longitudinal condition $D=0$ does not contain $q$, so the LO line stays in place.

**Back-face reflection.** This matters because the laser is below the gap and crosses the wafer. A polished back face reflects $r=(2.5/4.5)^2=0.309$ at normal incidence. Consider the (111) face with parallel polarizations. For one round trip, a circular collection cone within a few degrees of the normal, equal collection from all depths and no interference between paths, the TO line receives $1+r^2$: direct backscattering, and backscattering of the reflected beam followed by another reflection. The LO line also receives two forward-scattering paths of weight $r$. Their phonon wavevector can tilt strongly from the normal, but the LO factor averaged over the azimuth stays 1/3, to about 1 % up to 5° from the normal, where the scattered polarization still lies nearly in the plane: the squared components of $\mathbf v$ are 1/3 along the normal and 2/3 in the plane, and half of the latter lies on average along any one in-plane direction. The LO/TO ratio is enhanced by

$$\frac{(1+r)^2}{1+r^2}=1.56 .$$

This would raise the (111) ratio from 0.815 to about 1.27. Under these collection conditions the back reflection must be suppressed before $C$ is extracted. With a wide collection cone, most of the near-forward TO light falls back into the TO line, and the enhancement is much smaller: for a half-angle of 30° it is about 1.11 or 1.05 if the TO line is integrated down to 0.1 or 0.3 THz below its centre, while a half-angle of 10° still gives 1.56 or 1.3.

**Free electrons.** A cold electron gas of density $N$ and mass $m$ has $\omega_p^2=4\pi N/(m\epsilon_\infty)$ and adds $-\epsilon_\infty\omega_p^2/\omega^2$ to $\epsilon(\omega)$. The longitudinal modes are the zeros of the total. Let $y$ be the electron displacement. The condition $D=0$ now reads $\epsilon_\infty E=-4\pi(Zu/\Omega-Ny)$, and the electrons obey $m\ddot y=-E$. Define $U=\sqrt\mu\,u$, $s=-\sqrt{mN\Omega}\,y$ and $\Delta=\sqrt{\omega_L^2-\omega_T^2}$; the minus sign in $s$ accounts for the negative electron charge, with $Z>0$. Inserting the shared field in both equations of motion gives

$$\omega^2U=\omega_L^2U+\omega_p\Delta\,s,\qquad \omega^2s=\omega_p\Delta\,U+\omega_p^2s .$$

Equation (1) still fixes $E/u$, so (6) applies to the upper mode with its own frequency in place of $\omega_L$ in every factor, multiplied by its ionic weight $U^2/(U^2+s^2)$. With $m=0.07\,m_e$, a density of $10^{16}$ cm$^{-3}$ gives $R=1.64$. At $10^{17}$ cm$^{-3}$ the mode moves to 8.80 THz and $R=1.69$, about 4 % above the undoped value. Thermal motion is a moderate correction: $qv_{\rm th}/\omega_L=0.19$, with $v_{\rm th}=\sqrt{k_BT/m}$; for a nondegenerate gas of $10^{17}$ cm$^{-3}$ it moves the mode to about 8.82 THz and leaves $R$ at 1.69. Carrier collisions, which broaden the mode, and light scattering by the carriers themselves are omitted. Scattering by carrier-density fluctuations is allowed for parallel polarizations, and a rough estimate puts it at a few percent of the LO power at $10^{17}$ cm$^{-3}$, the same order as the 4 % above; at $10^{16}$ cm$^{-3}$ it is negligible.

**Resonance.** With a rough gap of 1.4 eV, the TO-scattered photon lies 0.27 eV below it. The LO-scattered photon is farther away by 1.1 % of this detuning. If the scattering amplitude varied as the inverse detuning, an illustrative assumption, $R$ would fall by about 2 %. The change of $C$ itself with laser wavelength is not calculated here.

## The real crystal

The phonon frequencies and the negative $C$ are rounded inputs for GaAs, so $R=1.6$ is a model estimate. For a lightly doped wafer, uncertainty in $C$ outweighs the carrier correction: the interval from $-0.4$ to $-0.6$ moves $R$ by roughly $+14$ % to $-9$ %. A polished, transparent wafer breaks the pure backscattering assumption and can move the apparent ratio by up to 56 % in the stated collection geometry. The numerical output gives the separate factors and the sizes of these corrections.

## Values computed for the example and the checks

```
TEST MODEL (both signs of C)
C<0: C = -0.4883, ions-relaxed/clamped dchi/dE = 0.5117
  LO/TO amplitude: direct 1.36760, formula 1.36760
C>0: C = 0.8073, ions-relaxed/clamped dchi/dE = 1.8073
  LO/TO amplitude: direct 0.77764, formula 0.77764
radiated power exponent = 4.0000
GEOMETRY, backscattering: LO factor, TO factor
(001) crossed, cube axes: 1.0000, 0.0000
(110) parallel, along [1-10]: 0.0000, 1.0000
(111) parallel: 0.3333, 0.6667
(111) crossed: 0.0000, 0.6667
GaAs EXAMPLE, rough inputs
TO 8.0 THz = 267 cm^-1
LO 8.7 THz = 290 cm^-1
C = -0.5, T = 300 K, laser 1064 nm
laser frequency = 281.76 THz
(w_L/w_T)^2 - 1 = 0.1827
field/lattice amplitude x = 0.3653
amplitude bracket 1+x = 1.3653, squared 1.8641
Bose occupations TO, LO = 0.3852, 0.3309
w_T/w_L = 0.9195, (n_L+1)/(n_T+1) = 0.9608
light factor (power 4) = 0.9898
product of these three = 0.8745
R parts: lattice 0.8745, interference 0.6389, field 0.1167
R = 1.630; (111) parallel LO/TO = 0.815
R with C = 0.5: 0.352
two C values giving the same R = -0.5000, 0.0772
1+C for these = 0.5000, 1.0772
R for C = -0.4, -0.6: 1.855, 1.488
R for LO = 8.6, 8.8 THz: 1.531, 1.732
NEGLECTED EFFECTS, rough inputs
eps_inf 11, index 3.5, group index 4.0, mass 0.07 m_e, gap 1.4 eV
electrons 1e+16 cm^-3: plasma 1.02 THz, upper mode 8.709 THz, R = 1.636
electrons 1e+17 cm^-3: plasma 3.24 THz, upper mode 8.804 THz, R = 1.690
q v_thermal / w_L = 0.193
TO field / LO field per displacement, backscattering = -1.81e-04
detuning from gap = 0.268 eV, LO-TO relative change = 1.08 %
back-face reflectance = 0.309
LO/TO enhancement, polished wafer, one round trip = 1.564
forward-scattering polariton = 6.19 THz
```
